# Stabilized jellium: two derivations of its interior potential, and its surface energy: a numerical check

```python
"""Stabilized jellium: test of C = -n d(eJ)/dn and of its surface energies.

Result under test: a constant potential C inside the positive background,
fixed by zero bulk pressure, equals the cell average of (pseudo-ion potential
minus background potential), and raises the surface energy sigma of jellium
from negative to positive near rs = 2 bohr, though not for rs -> 0.
Symbols (Hartree atomic units): rs density parameter, nbar bulk density,
z valence, r0 cell radius, rc empty-core radius, eJ jellium energy per
electron, s spill-out (electrons per area missing inside the background).
Kohn-Sham slabs use the local density approximation (Perdew-Wang 1992).
"""
import numpy as np
from scipy.integrate import quad
from scipy.linalg import solve_banded, solveh_banded
from scipy.optimize import brentq
from scipy.special import expit
from scipy.constants import physical_constants
from pyscf.dft import libxc

pi = np.pi
HARTREE = physical_constants["Hartree energy"][0]
BOHR = physical_constants["Bohr radius"][0]
TO_J_M2 = HARTREE / BOHR**2


def density(rs):
    return 3 / (4 * pi * rs**3)


def fermi_k(n):
    return (3 * pi**2 * n) ** (1 / 3)


def xc(n):
    """Energy per electron and potential of the uniform gas."""
    rs = (3 / (4 * pi * n)) ** (1 / 3)
    a, a1 = 0.031091, 0.21370
    b1, b2, b3, b4 = 7.5957, 3.5876, 1.6382, 0.49294
    q = np.sqrt(rs)
    den = 2 * a * (b1 * q + b2 * q**2 + b3 * q**3 + b4 * q**4)
    dden = a * (b1 / q + 2 * b2 + 3 * b3 * q + 4 * b4 * q**2)
    log = np.log1p(1 / den)
    ec = -2 * a * (1 + a1 * rs) * log
    dec = -2 * a * a1 * log + 2 * a * (1 + a1 * rs) * dden / (den**2 + den)
    ex = -3 * fermi_k(n) / (4 * pi)
    return ex + ec, 4 * ex / 3 + ec - rs * dec / 3


def e_jellium(n):
    return 0.3 * fermi_k(n) ** 2 + xc(n)[0]


def c_formula(rs):
    """C = -n d(eJ)/dn, using n d(exc)/dn = vxc - exc."""
    n = density(rs)
    exc, vxc = xc(n)
    return -(0.2 * fermi_k(n) ** 2 + vxc - exc)


# ---- uniform-gas formulas against an independent library ----
sample = density(np.array([0.5, 2.0, 4.0, 10.0]))
lib = libxc.eval_xc("LDA,PW", sample, spin=0, deriv=1)
assert np.allclose(xc(sample)[0], np.ravel(lib[0]), atol=1e-5)
assert np.allclose(xc(sample)[1], np.ravel(lib[1][0]), atol=1e-5)


# ---- bulk: numerical cell electrostatics with an empty-core ion ----
def cell_energy(n, z, rc):
    """Electrostatic energy per electron of ion plus uniform cloud."""
    r0 = (3 * z / (4 * pi * n)) ** (1 / 3)
    ion = quad(lambda r: 4 * pi * r**2 * n * (-z / r), rc, r0)[0]
    cloud = quad(lambda r: 4 * pi * r**2 * n * (4 * pi * n * r**3 / 3) / r,
                 0, r0)[0]
    return (ion + cloud) / z


def bulk_slope(rc, n, z):
    d = 1e-4 * n
    up = e_jellium(n + d) + cell_energy(n + d, z, rc)
    down = e_jellium(n - d) + cell_energy(n - d, z, rc)
    return (up - down) / (2 * d)


def mean_difference(n, z, rc):
    """Cell average of ion potential minus background potential."""
    r0 = (3 * z / (4 * pi * n)) ** (1 / 3)
    ion = quad(lambda r: r**2 * (-z / r), rc, r0)[0]
    back = quad(lambda r: -r**2 * z / (2 * r0) * (3 - (r / r0) ** 2), 0, r0)[0]
    return 3 * (ion - back) / r0**3


for rs_t, z_t in [(2.0, 1), (2.0, 3), (3.0, 2), (5.0, 1)]:
    n_t = density(rs_t)
    r0_t = z_t ** (1 / 3) * rs_t
    rc_t = brentq(bulk_slope, 1e-3, 0.999 * r0_t, args=(n_t, z_t))
    assert abs(mean_difference(n_t, z_t, rc_t) - c_formula(rs_t)) < 1e-6
    assert abs(cell_energy(n_t, z_t, 0) + 0.9 * z_t / r0_t) < 1e-9
    core = cell_energy(n_t, z_t, rc_t) - cell_energy(n_t, z_t, 0)
    assert abs(core - 2 * pi * n_t * rc_t**2) < 1e-9
    # the stationary point is a minimum of the bulk energy
    assert bulk_slope(rc_t, 1.02 * n_t, z_t) > 0
    assert bulk_slope(rc_t, 0.98 * n_t, z_t) < 0


# ---- self-consistent Kohn-Sham slab in a sine basis ----
def slab(rs, thick, c_in, h_rel=0.06, cut=6.0):
    """Return surface energy and spill-out, both per face."""
    nbar = density(rs)
    kf = fermi_k(nbar)
    n_in = int(round(thick / (h_rel * rs)))
    h = thick / n_in
    n_pad = int(np.ceil((3 + 4.5 * rs) / h))
    n_grid = n_in + 2 * n_pad
    box = n_grid * h
    idx = np.arange(n_grid)
    x = (idx + 0.5) * h
    inside = ((idx >= n_pad) & (idx < n_pad + n_in)).astype(float)
    waves = np.arange(1, int(cut * kf * box / pi) + 1) * pi / box
    basis = np.sqrt(2 / box) * np.sin(np.outer(x, waves))
    kinetic = 0.5 * waves**2
    edge = np.abs(x - box / 2) - thick / 2
    guess = nbar * expit(-edge / (0.4 * np.sqrt(rs))) + 1e-20
    v = -0.55 * fermi_k(guess) ** 2
    # local screening damps long-wave charge oscillations of the iteration
    screen = 4 * fermi_k(guess) / pi
    band = np.zeros((2, n_grid))
    band[0, 1:] = -1 / h**2
    band[1] = 2 / h**2 + screen
    band[1, [0, -1]] -= 1 / h**2
    v_hist, g_hist = [], []
    converged = False
    for _ in range(150):
        ham = h * (basis.T @ (v[:, None] * basis)) + np.diag(kinetic)
        e, vec = np.linalg.eigh(ham)
        levels = (pi * nbar * thick + np.cumsum(e)) / np.arange(1, len(e) + 1)
        n_occ = int(np.argmax(levels[:-1] <= e[1:])) + 1
        fill = levels[n_occ - 1] - e[:n_occ]
        vec = vec[:, :n_occ]
        n = (basis @ vec) ** 2 @ fill / pi
        rho = n - nbar * inside
        slope = -4 * pi * h * np.cumsum(rho)
        phi = np.concatenate([[0.0], h * np.cumsum(slope[:-1])])
        exc, vxc = xc(np.maximum(n, 1e-20))
        resid = phi + vxc + c_in * inside - v
        g = resid - solveh_banded(band, screen * resid)
        if np.max(np.abs(g)) < 1e-6 * (1 + kf**2 / 2):
            converged = True
            break
        v_hist = (v_hist + [v])[-7:]
        g_hist = (g_hist + [g])[-7:]
        new = v + 0.8 * g
        if len(v_hist) > 1:
            dv = np.diff(np.array(v_hist), axis=0).T
            dg = np.diff(np.array(g_hist), axis=0).T
            coef = np.linalg.lstsq(dg, g, rcond=1e-10)[0]
            new = new - (dv + 0.8 * dg) @ coef
        v = new
    assert converged, ("slab iteration did not converge", rs, thick, c_in)
    t_s = (kinetic @ vec**2) @ fill / pi + np.sum(fill**2) / (2 * pi)
    missing = -h * np.sum(inside * rho)
    energy = t_s + h * np.sum(0.5 * phi * rho + n * exc) - c_in * missing
    sigma = 0.5 * (energy - e_jellium(nbar) * nbar * thick)
    return np.array([sigma, 0.5 * missing])


def surface(rs, c_in, extra=0, **options):
    """Average of two slabs half a quantum-size period apart."""
    kf = fermi_k(density(rs))
    base = max(6 * pi / kf, 14 / np.sqrt(4 * kf / pi)) + extra * pi / kf
    runs = [slab(rs, base + j * pi / (2 * kf), c_in, **options)
            for j in (0, 1)]
    return np.mean(runs, axis=0)


rs_list = [0.2, 0.5, 1.0, 1.5, 2.0, 3.0, 4.0, 5.0]
table = {}
for rs in rs_list:
    C = c_formula(rs)
    sig_j, s_j = surface(rs, 0.0)
    sig_s, s_s = surface(rs, C)
    table[rs] = (C, sig_j, sig_s, s_j, s_s)
    # variational bracket for the change of the surface energy
    tol = 1e-7 + 1e-6 * abs(sig_j)
    assert s_j > 0 and s_s > 0
    assert -C * s_s - tol <= sig_s - sig_j <= -C * s_j + tol

assert all(table[rs][1] < 0 for rs in rs_list if rs <= 2)
assert all(table[rs][1] > 0 for rs in rs_list if rs >= 3)
assert all(table[rs][2] > 0 for rs in rs_list if rs >= 2)
assert table[0.2][2] < 0
fine = surface(2.0, c_formula(2.0), extra=2, h_rel=0.04, cut=8.0)
shift = fine[0] - table[2.0][2]
assert abs(shift) < 3e-5


# ---- high-density limit: Thomas-Fermi surface, c = -C/E_F ----
def tf_quadrature(c):
    """Edge value and surface energy from the first integrals."""
    def field(u):
        return 0.4 * u**2.5 - u + 0.6
    y0 = brentq(lambda y: 0.4 * y**2.5 - field(y + c), 1e-9, 1 - c)
    outer = (y0**2.25 / 2.25 - (1 - c) * y0**1.25 / 1.25) / np.sqrt(0.8)
    inner = quad(lambda u: (u**2.5 - u**1.5 - u + 1) / np.sqrt(2 * field(u)),
                 y0 + c, 1 - 1e-5)[0]
    return y0, outer + inner


def tf_direct(c):
    """Solve the boundary problem on a grid; energy from its definition."""
    h = 0.01
    x = (np.arange(5500) + 0.5) * h - 15
    ins = (x < 0).astype(float)
    y = np.where(x < 0, 1 - c, 0.5 * (1 + 0.2 * np.abs(x)) ** -4)
    step = np.ones(1)
    for _ in range(100):
        u = np.maximum(y + c * ins, 0)
        padded = np.concatenate([[1 - c], y, [0.0]])
        res = np.diff(padded, 2) / h**2 - (u**1.5 - ins)
        jac = np.full((3, len(x)), 1 / h**2)
        jac[1] = -2 / h**2 - 1.5 * np.sqrt(u)
        step = solve_banded((1, 1), jac, res)
        y = y - step
        if np.max(np.abs(step)) < 1e-9:
            break
    assert np.max(np.abs(step)) < 1e-9
    n = np.maximum(y + c * ins, 0) ** 1.5
    return h * np.sum(0.6 * n ** (5 / 3) - 0.6 * ins
                      - 0.5 * y * (n - ins) - c * ins * (n - 1))


n1 = density(1.0)
ef1 = fermi_k(n1) ** 2 / 2
unit = n1 * ef1 / np.sqrt(4 * pi * n1 / ef1)
tf = {}
for name, c in (("jellium", 0.0), ("stabilized", 0.4)):
    y0, value = tf_quadrature(c)
    assert abs(value - tf_direct(c)) < 1e-3
    assert value < 0
    tf[name] = (y0, value, unit * value)
for col, name in ((1, "jellium"), (2, "stabilized")):
    gaps = [abs(table[rs][col] * rs**4.5 - tf[name][2]) for rs in (0.2, 0.5)]
    assert gaps[0] < gaps[1]

# ---- worked example and printed numbers ----
rs, z = 2.0, 3
nbar, r0 = density(rs), z ** (1 / 3) * rs
C, sig_j, sig_s, s_j, s_s = table[rs]
rc = brentq(bulk_slope, 1e-3, 0.999 * r0, args=(nbar, z))
rs_zero = brentq(c_formula, 3, 6)
print(f"example: rs = {rs:.1f} bohr, z = {z}")
print(f"nbar = {nbar:.6f} bohr^-3, r0 = {r0:.4f} bohr")
print(f"kinetic energy per electron = {0.3*fermi_k(nbar)**2:.5f} Ha")
print(f"xc energy per electron = {xc(nbar)[0]:.5f} Ha")
print(f"eJ = {e_jellium(nbar):.5f} Ha")
print(f"C from zero-pressure formula = {C:.5f} Ha")
print(f"C from cell average = {mean_difference(nbar, z, rc):.5f} Ha")
print(f"Madelung energy eM = {cell_energy(nbar, z, 0):.5f} Ha")
print(f"core repulsion wR = {2*pi*nbar*rc**2:.5f} Ha")
print(f"core radius rc = {rc:.4f} bohr")
print(f"C vanishes at rs = {rs_zero:.3f} bohr")
print(f"sigma jellium = {sig_j:.6f} Ha/bohr^2 = {sig_j*TO_J_M2:.3f} J/m^2")
print(f"sigma stabilized = {sig_s:.6f} Ha/bohr^2 = {sig_s*TO_J_M2:.3f} J/m^2")
print(f"spill-out jellium = {s_j:.6f}, stabilized = {s_s:.6f} bohr^-2")
print(f"jellium part of stabilized sigma = {sig_s + C*s_s:.6f} Ha/bohr^2")
print(f"potential part -C*s = {-C*s_s:.6f} Ha/bohr^2")
print(f"bracket for the rise: {-C*s_s:.6f} to {-C*s_j:.6f} Ha/bohr^2")
print(f"actual rise = {sig_s - sig_j:.6f} Ha/bohr^2")
print(f"change with finer, thicker slab = {shift:.1e} Ha/bohr^2")
print("rs (bohr), C (Ha), sigma jellium, sigma stabilized (Ha/bohr^2)")
for r in rs_list:
    print(f"{r:4.1f} {table[r][0]:11.5f} {table[r][1]:13.6f} "
          f"{table[r][2]:13.6f}")
print("Thomas-Fermi limit: sigma = A * rs^(-9/2), A in Ha bohr^(5/2)")
for col, name in ((1, "jellium"), (2, "stabilized")):
    y0, value, coeff = tf[name]
    print(f"{name}: edge y = {y0:.4f}, reduced sigma = {value:.4f}, "
          f"A = {coeff:.5f}")
    print(f"  Kohn-Sham sigma*rs^(9/2): {table[0.2][col]*0.2**4.5:.5f} "
          f"(rs=0.2), {table[0.5][col]*0.5**4.5:.5f} (rs=0.5)")
print("checks complete")
```

It prints:

```
example: rs = 2.0 bohr, z = 3
nbar = 0.029842 bohr^-3, r0 = 2.8845 bohr
kinetic energy per electron = 0.27624 Ha
xc energy per electron = -0.27384 Ha
eJ = 0.00240 Ha
C from zero-pressure formula = -0.10106 Ha
C from cell average = -0.10106 Ha
Madelung energy eM = -0.93604 Ha
core repulsion wR = 0.21095 Ha
core radius rc = 1.0607 bohr
C vanishes at rs = 4.185 bohr
sigma jellium = -0.000549 Ha/bohr^2 = -0.855 J/m^2
sigma stabilized = 0.000633 Ha/bohr^2 = 0.986 J/m^2
spill-out jellium = 0.012892, stabilized = 0.010579 bohr^-2
jellium part of stabilized sigma = -0.000436 Ha/bohr^2
potential part -C*s = 0.001069 Ha/bohr^2
bracket for the rise: 0.001069 to 0.001303 Ha/bohr^2
actual rise = 0.001182 Ha/bohr^2
change with finer, thicker slab = -1.5e-06 Ha/bohr^2
rs (bohr), C (Ha), sigma jellium, sigma stabilized (Ha/bohr^2)
 0.2   -17.64295    -97.709932    -27.994085
 0.5    -2.63260     -1.363326     -0.314930
 1.0    -0.57623     -0.044301     -0.004644
 1.5    -0.21843     -0.004593      0.000752
 2.0    -0.10106     -0.000549      0.000633
 3.0    -0.02483      0.000145      0.000248
 4.0    -0.00222      0.000105      0.000110
 5.0     0.00634      0.000063      0.000056
Thomas-Fermi limit: sigma = A * rs^(-9/2), A in Ha bohr^(5/2)
jellium: edge y = 0.6000, reduced sigma = -0.2216, A = -0.07634
  Kohn-Sham sigma*rs^(9/2): -0.06992 (rs=0.2), -0.06025 (rs=0.5)
stabilized: edge y = 0.3788, reduced sigma = -0.0743, A = -0.02560
  Kohn-Sham sigma*rs^(9/2): -0.02003 (rs=0.2), -0.01392 (rs=0.5)
checks complete
```
